# Bound states of an orbital at the end of a metal chain

## Problem

An interface orbital, such as a dangling bond between a metal gate and its oxide, is attached to a metal. The metal is represented by a semi-infinite chain of orthonormal orbitals $n=1,2,3,\dots$ with site energy zero and nearest-neighbour matrix elements $-t$. The interface orbital, labelled $0$, also has energy zero, which is the centre of the band. It is orthogonal to the chain and coupled to site 1 alone, by the matrix element $-V$. Both $t$ and $V$ are positive, and electrons do not interact.

Travelling waves on the chain have energies $E=-2t\cos k$, so the band fills $-2t\le E\le 2t$.

(a) How large must $V$ be for normalizable states to appear outside the band? (b) What are their energies, and how much of each sits on the interface orbital? (c) What happens to the orbital when the coupling is too weak? Evaluate the answers for $t=1.5$ eV and site spacing $a=0.30$ nm, with a strong bond, $V=3.0$ eV, and a weak contact, $V=1.0$ eV.

## First estimate by scaling

The model contains two energies, $V$ and $t$, so the critical coupling must be a pure number times $t$. To estimate the number, keep the orbital and site 1 and drop the rest of the chain. The two levels of this pair are $E=\pm V$, with half of each state on the orbital. They lie outside the band when

$$V>2t\qquad\text{(estimate)},$$

which is 3.0 eV here. The strong bond would then sit just at the limit.

The direction of the error can be foreseen. The lower pair state is a permissible trial state of the full system, with mean energy $-V$. The lowest energy of the full system cannot be higher than this. The estimate is therefore a sufficient condition, and the true critical coupling may be smaller.

## Exact solution

**Decay along the chain.** For $n\ge2$ the amplitudes obey

$$E\psi_n=-t(\psi_{n-1}+\psi_{n+1}).$$

Inserting $\psi_n\propto\lambda^n$ and dividing by $\lambda^n$ gives

$$E=-t\left(\lambda+\frac1\lambda\right),\qquad \lambda^2+\frac Et\lambda+1=0 .$$

The two roots have product 1. If $|E|>2t$, they are real and different, so one has $|\lambda|<1$ and the other grows along the chain. A normalizable state contains the first alone: $\psi_n=A\lambda^n$ for $n\ge1$.

If $|E|<2t$, both roots have modulus 1 and no nonzero combination decays. At $|E|=2t$ the solutions are $(A+Bn)(\pm1)^n$, which do not decay either. A bound state at these energies would need $\psi_n=0$ on the whole chain, and the equation at site 1 would then give $\psi_0=0$. Bound states must therefore lie outside the band.

**Site 1.** Its equation is $E\psi_1=-V\psi_0-t\psi_2$. With $\psi_1=A\lambda$ and the expression for $E$,

$$-tA(\lambda^2+1)=-V\psi_0-tA\lambda^2
\quad\Rightarrow\quad V\psi_0=tA .$$

**Interface orbital.** Its equation is $E\psi_0=-V\psi_1$. Inserting $\psi_0=tA/V$ gives

$$-t\left(\lambda+\frac1\lambda\right)\frac{tA}{V}=-VA\lambda .$$

Here $A\neq0$, since otherwise every amplitude vanishes. Multiplication by $-V\lambda/A$ yields

$$t^2(\lambda^2+1)=V^2\lambda^2
\quad\Rightarrow\quad (V^2-t^2)\lambda^2=t^2 .$$

For $V\le t$ this has no real solution. For $V>t$,

$$\lambda^2=\frac{t^2}{V^2-t^2},$$

and decay, $\lambda^2<1$, requires $t^2<V^2-t^2$. Hence

$$\boxed{V^2>2t^2}$$

is necessary. It is also sufficient: when it holds, both signs of $\lambda$ satisfy every equation and give normalizable states. At $V^2=2t^2$ one finds $|\lambda|=1$, a state at the band edge with constant modulus along the chain, which is not bound.

**Energies.** Using $\lambda^2+1=V^2\lambda^2/t^2$,

$$E=-t\,\frac{\lambda^2+1}{\lambda}=-\frac{V^2\lambda}{t}
=\mp\frac{V^2}{\sqrt{V^2-t^2}}\qquad(\lambda\gtrless0).$$

The lower state has amplitudes of one sign and is bonding; in the upper state the sign alternates.

The approach to the band edge follows from

$$E^2-4t^2=\frac{V^4-4t^2V^2+4t^4}{V^2-t^2}=\frac{(V^2-2t^2)^2}{V^2-t^2}.$$

Dividing by $|E|+2t$ gives the distance from the edge. Close to threshold $V^2-t^2\to t^2$ and $|E|+2t\to4t$, so

$$|E|-2t\simeq\frac{(V^2-2t^2)^2}{4t^3}.$$

The level leaves the band quadratically. For $V^2=2.02\,t^2$ this law gives 0.150 meV, while diagonalization of a 1500-site chain with the orbital attached gives 0.147 meV. The 2% difference comes from replacing $V^2-t^2=1.02\,t^2$ by $t^2$.

**Weight on the orbital.** The chain carries

$$\sum_{n\ge1}A^2\lambda^{2n}=\frac{A^2\lambda^2}{1-\lambda^2}=\frac{A^2t^2}{V^2-2t^2},$$

and the orbital carries $\psi_0^2=A^2t^2/V^2$. The orbital's share of one bound state is

$$Z=\frac{1/V^2}{1/V^2+1/(V^2-2t^2)}=\frac{V^2-2t^2}{2(V^2-t^2)} .$$

It vanishes at threshold, where the state spreads into the chain, and tends to the pair value $1/2$ for $V\gg t$. Since the eigenstates form a complete set, the band keeps the remainder, $1-2Z=t^2/(V^2-t^2)$.

**The orbital inside the band.** Let $g(E)$ be the Green function at the end site of the isolated chain. Removing that site leaves an identical chain, so $g=1/(E-t^2g)$, or $t^2g^2-Eg+1=0$. Inside the band the retarded root, with negative imaginary part, is

$$g=\frac{E-is}{2t^2},\qquad s=\sqrt{4t^2-E^2}.$$

Eliminating the chain gives the orbital's Green function $G=1/(E-V^2g)$. With $v=V^2/t^2$,

$$G=\frac{1}{E(1-v/2)+ivs/2}.$$

The squared modulus of the denominator is

$$E^2\left(1-v+\frac{v^2}{4}\right)+v^2t^2-\frac{v^2E^2}{4}=v^2t^2-(v-1)E^2 .$$

The density of states on the orbital, $\rho=-\mathrm{Im}\,G/\pi$, is therefore

$$\rho(E)=\frac{v\sqrt{4t^2-E^2}}{2\pi\,[v^2t^2-(v-1)E^2]} .$$

Below threshold there is no bound state, and this density holds the entire orbital. Setting its derivative to zero shows where it is largest. For $v\le4-2\sqrt2\approx1.17$ the only maximum is at the band centre. For $1.17<v<2$ there are two maxima, at $E=\pm t\sqrt{8-v^2/(v-1)}$, which move to the band edges as the threshold $v=2$ is approached.

## Numbers and comparison

The critical coupling is $\sqrt2\times1.5=2.12$ eV. The pair estimate of 3.0 eV has the correct scaling with $t$ but is too high by a factor $\sqrt2$.

For the strong bond, $V^2/t^2=4$ and

$$|E|=\frac{9.0}{\sqrt{9.0-2.25}}=3.46\ \text{eV},$$

which is 0.46 eV beyond the edge; the estimate put the level on it. The difference is the energy gained by letting the pair state spread into the chain. For $V\gg t$, expansion of the exact result gives $|E|\simeq V+t^2/(2V)$. This already yields $3.0+0.375=3.375$ eV here.

The orbital weight is $Z=(9.0-4.5)/(2\times6.75)=1/3$ per bound state, against $1/2$ in the pair. Site 1 holds $Z(V\lambda/t)^2=\frac13\times4\times\frac13=4/9$. One third of the orbital remains in the band. The density falls as $\lambda^{2n}=e^{-na/\ell}$, with

$$\ell=\frac{a}{2\ln(1/|\lambda|)}=\frac{0.30\ \text{nm}}{\ln3}=0.27\ \text{nm},$$

so the state is confined to the first few metal layers.

For the weak contact, $v=0.444$ and the orbital becomes a resonance at the band centre, of height $\rho(0)=1/(\pi vt)=0.48$ per eV. If the band is treated as very wide, $V^2g\simeq-iV^2/t$, and the full width at half height is $2V^2/t=1.33$ eV. Solving the half-height condition numerically with the full $\rho(E)$ gives 1.71 eV. The real part of $V^2g$ explains the increase: it multiplies $E$ by $1-v/2=0.778$, and $1.333/0.778=1.71$ eV. The variation of $s$ matters little because, at half height, a Lorentzian is stationary with respect to a small change of its width parameter.

## A real contact and the limits of the model

A TiN gate on HfO$_2$ suggests the scale: a metal band several eV wide and metal spacings near 0.3 nm. These values are rough, and $V=3.0$ eV is a deliberately strong bond, not a value determined for this interface. The real Fermi level need not lie at the band centre; within this model it changes the filling, not the level energies. If another metal or oxide band overlaps the level and couples weakly to it, the level broadens into a resonance. The thermal energy at 358 K, 0.031 eV, is small beside the 0.46 eV separation from the edge.

**Offset and overlap.** Let the orbital lie at $\varepsilon\ge0$ and overlap site 1 by $S>0$. Then $V$ is replaced by $V+ES$ in both equations that contain it. With $y=\lambda+1/\lambda\ge2$ and $E=-ty$, the lower state obeys

$$t(ty+\varepsilon)=(V-tSy)^2\lambda .$$

Take $V>2tS$ and $S^2<1/2$. As the energy moves down from the edge, $y$ grows and $\lambda$ falls. The left side rises, while the right side falls until $V=tSy$. Beyond that point the right side is less than $t^2S^2y^2\lambda=t^2S^2y(1+\lambda^2)<2t^2S^2y<t^2y$, so no solution exists there. A bound state thus requires the right side to be larger at the edge, $y=2$, $\lambda=1$:

$$V>\sqrt{2t^2+t\varepsilon}+2tS .$$

In mean field, with equal spin populations, a screened repulsion $U=2$ eV, an assumed value, shifts the orbital by at most $U/2=1$ eV, measured from half filling. The upward limit $+U/2$ is reached only when the orbital is full (an empty orbital is shifted down by the same amount), so it overstates the shift in a metal with a partly filled band. Taken as a worst case, an offset $\varepsilon=1$ eV raises the lower-state threshold to 2.45 eV. An overlap $S=0.1$ alone raises it to 2.42 eV. If $V$ varies as the inverse cube of bond length, an assumed law, a 4% stretch reduces 3.0 eV to $3.0/1.04^3=2.67$ eV. Each change alone leaves the lower state bound. Together, with the offset at its worst-case value, they require 2.75 eV while 2.67 eV is available, and the lower state is lost. The threshold formula shows that an offset below 0.73 eV leaves it bound. A self-consistent mean-field shift with Mulliken populations is only about 0.27 eV even with the Fermi level 0.1 eV below the upper band edge, so at such fillings the repulsion does not remove the state. The upper state has a different condition.

**Three dimensions.** Outside the band the bound-state condition is $E=V^2g(E)$, so the threshold is $V^2=W/g(W)$, where $W$ is half the band width. For the chain, $W=2t$ and $g(W)=1/t$ return $V^2=2t^2$. Now bond the orbital to one surface atom of a simple cubic half-space, holding $W=3.0$ eV fixed. The hopping is then $W/6=0.50$ eV. Averaging the chain-end Green function numerically over the momentum parallel to the surface gives $g(W)=0.420$ per eV, and

$$V=\sqrt{3.0/0.420}=2.67\ \text{eV},$$

26% above the chain value. The unstretched strong bond still exceeds this threshold, but the stretched one is level with it to the accuracy of these rough inputs. The factor 2 in $V^2>2t^2$ therefore belongs to the chain with a centred, orthogonal orbital. A real contact needs its own end-site Green function.
